# Fowler's thermal photoemission yield and its temperature-squared threshold: a program that tests the result

```python
# Result under test: Fowler's photoemission supply is A*T^2*F(x), where
# F(x) = -Li2(-exp(x)), x = (photon energy - barrier)/(k T).
# At the barrier F(0) = pi^2/12, so the supply is nonzero and scales as T^2.
# A = m k^2/(2 pi^2 hbar^3); multiplication by e gives an electric current.
# "excess" means photon energy minus barrier, in eV. Other energies are in eV,
# lengths in nm and temperatures in K unless a name says otherwise.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.special import expit, spence, zeta

q, hbar, mass = const.e, const.hbar, const.m_e
k_ev = const.k / q
fermi_energy = 7.0
barrier_zero_field = 2.5
field_mv_cm = 0.1
oxide_thickness = 20.0
optical_permittivity = 4.0
oxide_mass = 0.15
t_low, t_high = 300.0, 400.0
kt_low, kt_high = k_ev * t_low, k_ev * t_high
log_t_ratio = np.log(t_high / t_low)


def fowler(x):
    return -spence(1.0 + np.exp(x))


def fowler_integral(x):
    top = max(x, 0.0) + 45.0
    return quad(lambda y: np.logaddexp(0.0, x - y), 0.0, top,
                epsabs=1e-12, epsrel=1e-11, limit=200)[0]


def supply_formula(excess, temperature):
    """Available electric current density in A/cm2."""
    thermal_joule = const.k * temperature
    prefactor = q * mass * thermal_joule**2 / (2 * np.pi**2 * hbar**3)
    return prefactor * fowler(excess / (k_ev * temperature)) / 1e4


nodes, weights = np.polynomial.legendre.leggauss(300)


def momentum_count(excess, temperature, flux=True):
    """Count occupied momentum states: A/cm2, or number/m3 if flux=False."""
    kt = k_ev * temperature
    e_min = fermi_energy - excess
    assert e_min > 0

    def wave_number(energy):
        return np.sqrt(2 * mass * q * energy) / hbar

    lower = wave_number(e_min)
    upper = wave_number(fermi_energy + 40 * kt)
    side = wave_number(max(excess, 0.0) + 40 * kt)
    kz = lower + (upper - lower) * (nodes + 1) / 2
    wz = weights * (upper - lower) / 2
    kp = side * (nodes + 1) / 2
    wp = weights * side / 2
    energy = hbar**2 * (kz[:, None]**2 + kp[None, :]**2) / (2 * mass * q)
    occupation = expit(-(energy - fermi_energy) / kt)
    speed = hbar * kz / mass if flux else np.ones_like(kz)
    count = (wz * speed) @ occupation @ (wp * kp) / (2 * np.pi**2)
    return count * q / 1e4 if flux else count


# Dilogarithm, explicit series and reflection identity
for x in (-3.0, -0.5, 0.0, 2.0, 8.0):
    assert abs(fowler_integral(x) / fowler(x) - 1) < 1e-8
    pair = fowler_integral(x) + fowler_integral(-x)
    assert abs(pair - x**2 / 2 - np.pi**2 / 6) < 1e-8
n = np.arange(1, 101)
series = np.sum((-1.0)**(n + 1) * np.exp(-n) / n**2)
assert abs(series - fowler_integral(-1.0)) < 1e-9
assert abs(fowler_integral(0.0) - np.pi**2 / 12) < 1e-9

# Direct momentum count against the flux formula and the threshold T^2 law
for excess in (-0.1, 0.0, 0.2):
    ratio = momentum_count(excess, t_low) / supply_formula(excess, t_low)
    assert abs(ratio - 1) < 1e-7
count_low = momentum_count(0.0, t_low)
count_high = momentum_count(0.0, t_high)
threshold_exponent = np.log(count_high / count_low) / log_t_ratio
assert abs(threshold_exponent - 2) < 1e-6

# Cold square law: leading thermal correction is below the tolerance
cold_count = momentum_count(0.5, 60.0)
cold_law = q * mass * (0.5 * q)**2 / (4 * np.pi**2 * hbar**3) / 1e4
assert abs(cold_count / cold_law - 1) < 1e-3

# Local temperature exponent from counted states, off and at threshold
local_exponents = {}
for excess in (-0.1, 0.0, 0.1):
    step = 1.01
    numerical = np.log(momentum_count(excess, t_low * step)
                       / momentum_count(excess, t_low / step))
    numerical /= 2 * np.log(step)
    x = excess / kt_low
    analytic = 2 - x * np.logaddexp(0.0, x) / fowler(x)
    assert abs(numerical - analytic) < 2e-3
    local_exponents[excess] = numerical

# Density weighting differs from flux weighting by a small energy correction
fermi_speed = np.sqrt(2 * q * fermi_energy / mass)
density_current = momentum_count(0.0, t_low, False) * fermi_speed * q / 1e4
density_change = density_current / count_low - 1
mean_scaled_energy = 0.75 * zeta(3) / (np.pi**2 / 12)
predicted_change = -mean_scaled_energy * kt_low / (2 * fermi_energy)
assert abs(density_change - predicted_change) < 3e-5

# Image-force barrier
field = field_mv_cm * 0.1  # V/nm
image_strength = q * 1e9 / (16 * np.pi * const.epsilon_0
                            * optical_permittivity)  # eV nm
x_top = np.sqrt(image_strength / field)
lowering = 2 * np.sqrt(image_strength * field)
barrier = barrier_zero_field - lowering


def image_potential(position):
    return -field * position - image_strength / position


position_grid = np.linspace(0.2, oxide_thickness, 100001)
potential_grid = image_potential(position_grid)
assert abs(position_grid[np.argmax(potential_grid)] - x_top) < 1e-3
assert abs(potential_grid.max() + lowering) < 1e-7
curvature = 2 * image_strength / x_top**3
dx = 1e-3
second_derivative = (image_potential(x_top + dx) + image_potential(x_top - dx)
                     - 2 * image_potential(x_top)) / dx**2
assert abs(-second_derivative / curvature - 1) < 1e-4
hbar2_over_mass = hbar**2 * 1e18 / (mass * q * oxide_mass)  # eV nm2
barrier_quantum = np.sqrt(hbar2_over_mass * curvature)
tunnel_scale = barrier_quantum / (2 * np.pi)

# Isotropic excitation: exact geometrical escape cone, equal masses
barrier_from_bottom = fermi_energy + barrier


def cone_yield(temperature):
    kt = k_ev * temperature

    def integrand(y):
        cone = 0.5 * (1 - np.sqrt(barrier_from_bottom
                                / (barrier_from_bottom + kt * y)))
        return expit(-y) * cone

    return kt * quad(integrand, 0, 45, epsabs=0, epsrel=1e-8, limit=200)[0]


cone_leading = kt_low**2 * fowler(0.0) / (4 * barrier_from_bottom)
assert abs(cone_yield(t_low) / cone_leading - 1) < 0.01
cone_exponent = np.log(cone_yield(t_high) / cone_yield(t_low)) / log_t_ratio
assert abs(cone_exponent - 2) < 0.01


# Wave transmission over an inverted parabola, in units of its energy quantum
def parabola_transmission(energy):
    edge = 12.0
    k_edge = np.sqrt(2 * energy + edge**2)
    slope_right = edge / k_edge
    psi = 1 / np.sqrt(k_edge) + 0j
    derivative = (1j * k_edge - slope_right / (2 * k_edge)) * psi
    solution = solve_ivp(
        lambda z, w: [w[1], -(2 * energy + z*z) * w[0]],
        (edge, -edge), [psi, derivative], method="DOP853",
        rtol=1e-9, atol=1e-11)
    psi, derivative = solution.y[:, -1]
    slope_left = -edge / k_edge
    incoming = np.sqrt(k_edge) / 2 * (
        psi + (derivative + slope_left * psi / (2 * k_edge)) / (1j * k_edge))
    return 1 / abs(incoming)**2


for energy in (-0.2, 0.0, 0.3):
    expected = expit(2 * np.pi * energy)
    assert abs(parabola_transmission(energy) - expected) < 1e-3

# Tunnelling action of the full image barrier, one kT below its maximum
root_argument = 1 + kt_low / lowering
turn_right = x_top * (root_argument + np.sqrt(root_argument**2 - 1))
turn_left = x_top**2 / turn_right
action = 2 * quad(
    lambda z: np.sqrt(max(0.0, 2 * (image_potential(z) + lowering + kt_low)
                          / hbar2_over_mass)),
    turn_left, turn_right, limit=200)[0]
action_ratio = action / (kt_low / tunnel_scale)
assert 0.95 < action_ratio < 1.20

# Threshold smearing by tunnelling, photon width and lateral barrier spread.
# The parabolic transmission leaves out reflection at the metal edge, which is
# not small for this barrier. With an abrupt edge and the free-electron mass in
# the metal, the wave equation puts the 300 K signal without the two spreads
# below the sharp-barrier value, and the 300-400 K exponent with them near 1.65.
photon_fwhm = 0.020
photon_sigma = photon_fwhm / (2 * np.sqrt(2 * np.log(2)))
patch_sigma = 0.030
gaussian_sigma = np.hypot(photon_sigma, patch_sigma)
hermite_nodes, hermite_weights = np.polynomial.hermite.hermgauss(40)


def smeared_threshold(kt):
    total = 0.0
    for node, weight in zip(hermite_nodes, hermite_weights):
        shift = np.sqrt(2) * gaussian_sigma * node / kt
        value = quad(lambda y: np.logaddexp(0.0, -y)
                     * expit((y + shift) * kt / tunnel_scale),
                     -45, 45, epsabs=1e-9, epsrel=1e-8, limit=200)[0]
        total += weight * value / np.sqrt(np.pi)
    return kt**2 * total


smeared = []
for kt in (kt_low, kt_high):
    value = smeared_threshold(kt)
    expected = np.pi**2 / 12 * (kt**2 + tunnel_scale**2
                              + 3 * gaussian_sigma**2 / np.pi**2)
    assert abs(value / expected - 1) < 2e-5
    smeared.append(value)
smeared_exponent = np.log(smeared[1] / smeared[0]) / log_t_ratio

# Thermal barrier shift at fixed photon energy
barrier_slope = -1e-4
thermal_excess = -barrier_slope * (t_high - t_low)
shift_factor = fowler(thermal_excess / kt_high) / fowler(0.0)
fixed_photon_exponent = 2 + np.log(shift_factor) / log_t_ratio

# Simple phonon-scattering estimate before the barrier maximum
path_low = 3.0
phonon_energy = 0.05
phonon_low = 1 / np.expm1(phonon_energy / kt_low)
phonon_high = 1 / np.expm1(phonon_energy / kt_high)
path_high = path_low * (1 + 2 * phonon_low) / (1 + 2 * phonon_high)
collection_low = np.exp(-x_top / path_low)
collection_high = np.exp(-x_top / path_high)
scattering_exponent = 2 + np.log(collection_high / collection_low) / log_t_ratio

# Straight-line extrapolation of the square-root yield
fit_excess = np.linspace(0.2, 0.6, 41)
fit_errors = []
for kt in (kt_low, kt_high):
    slope, intercept = np.polyfit(
        fit_excess, kt * np.sqrt(fowler(fit_excess / kt)), 1)
    fit_errors.append(-intercept / slope)

print(f"Fermi energy: {fermi_energy:.2f} eV")
print(f"Zero-field barrier: {barrier_zero_field:.3f} eV")
print(f"Oxide thickness: {oxide_thickness:.1f} nm")
print(f"Oxide field: {field_mv_cm:.2f} MV/cm")
print(f"Optical permittivity: {optical_permittivity:.1f} (relative)")
print(f"Oxide electron mass: {oxide_mass:.2f} m_e")
print(f"Image lowering: {lowering:.4f} eV")
print(f"Lowered barrier = threshold: {barrier:.4f} eV")
print(f"Barrier maximum position: {x_top:.3f} nm")
for temperature in (t_low, t_high):
    print(f"kT at {temperature:.0f} K: {k_ev * temperature:.5f} eV")
for x in (-3, 0, 3):
    print(f"F({x}): {fowler(x):.6f} (dimensionless)")
print(f"Threshold supply at 300 K: {count_low:.4e} A/cm2")
print(f"Threshold supply at 400 K: {count_high:.4e} A/cm2")
print(f"Supply ratio 400 K/300 K: {count_high / count_low:.5f}")
print(f"Threshold T exponent: {threshold_exponent:.5f}")
for excess, exponent in local_exponents.items():
    print(f"Local exponent, excess {excess:+.1f} eV, 300 K: {exponent:.3f}")
upper_supply = supply_formula(0.5, t_low)
print(f"Supply at +0.5 eV, 300 K: {upper_supply:.4e} A/cm2")
print(f"Threshold/+0.5 eV supply: {100 * count_low / upper_supply:.3f} %")
equivalent_excess = np.sqrt(2 * fowler(0.0)) * kt_low
print(f"Equivalent cold excess, 300 K: {1e3 * equivalent_excess:.2f} meV")
print(f"Fit window: {fit_excess[0]:.1f} to {fit_excess[-1]:.1f} eV excess")
print(f"Fitted barrier error, 300 K: {1e3 * fit_errors[0]:.2f} meV")
print(f"Fitted barrier error, 400 K: {1e3 * fit_errors[1]:.2f} meV")
print(f"Isotropic-cone T exponent: {cone_exponent:.4f}")
print(f"Density-weighting change, 300 K: {100 * density_change:.3f} %")
image_factor = fowler(lowering / kt_low) / fowler(0.0)
print(f"Yield factor if hv = zero-field barrier: {image_factor:.3f}")
print(f"Barrier energy quantum: {1e3 * barrier_quantum:.2f} meV")
print(f"Tunnelling scale s: {1e3 * tunnel_scale:.2f} meV")
print(f"Full/parabolic action, kT below top: {action_ratio:.3f}")
print(f"Tunnelling addition, parabola without edge reflection, 300 K: {100 * (tunnel_scale/kt_low)**2:.2f} %")
print(f"Photon full width at half maximum: {1e3 * photon_fwhm:.1f} meV")
print(f"Barrier spread, standard deviation: {1e3 * patch_sigma:.1f} meV")
for label, sigma in (("Linewidth", photon_sigma), ("Spread", patch_sigma)):
    addition = 300 * sigma**2 / (np.pi**2 * kt_low**2)
    print(f"{label} addition, 300 K: {addition:.2f} %")
print(f"Total smearing factor, no edge reflection, 300 K: {smeared[0]/(kt_low**2*fowler(0)):.4f}")
print(f"Smeared exponent, no edge reflection, 300-400 K: {smeared_exponent:.3f}")
print(f"Barrier temperature slope: {1e3 * barrier_slope:.2f} meV/K")
print(f"Barrier-shift factor at 400 K: {shift_factor:.4f}")
print(f"Fixed-photon exponent, 300-400 K: {fixed_photon_exponent:.3f}")
print(f"Phonon energy: {1e3 * phonon_energy:.1f} meV")
print(f"Mean free path, 300 K: {path_low:.2f} nm")
print(f"Mean free path, 400 K: {path_high:.2f} nm")
print(f"Collection factor, 300 K: {collection_low:.4f}")
print(f"Collection factor, 400 K: {collection_high:.4f}")
print(f"Exponent with scattering only: {scattering_exponent:.3f}")
dark_ratio = fowler_integral(-barrier / kt_high) / fowler(0.0)
print(f"Dark/available supply, 400 K: {dark_ratio:.2e}")
print("tests ok")
```

It prints:

```
Fermi energy: 7.00 eV
Zero-field barrier: 2.500 eV
Oxide thickness: 20.0 nm
Oxide field: 0.10 MV/cm
Optical permittivity: 4.0 (relative)
Oxide electron mass: 0.15 m_e
Image lowering: 0.0600 eV
Lowered barrier = threshold: 2.4400 eV
Barrier maximum position: 3.000 nm
kT at 300 K: 0.02585 eV
kT at 400 K: 0.03447 eV
F(-3): 0.049181 (dimensionless)
F(0): 0.822467 (dimensionless)
F(3): 6.095753 (dimensionless)
Threshold supply at 300 K: 8.8955e+06 A/cm2
Threshold supply at 400 K: 1.5814e+07 A/cm2
Supply ratio 400 K/300 K: 1.77778
Threshold T exponent: 2.00000
Local exponent, excess -0.1 eV, 300 K: 5.848
Local exponent, excess +0.0 eV, 300 K: 2.000
Local exponent, excess +0.1 eV, 300 K: 0.348
Supply at +0.5 eV, 300 K: 2.0407e+09 A/cm2
Threshold/+0.5 eV supply: 0.436 %
Equivalent cold excess, 300 K: 33.16 meV
Fit window: 0.2 to 0.6 eV excess
Fitted barrier error, 300 K: -6.30 meV
Fitted barrier error, 400 K: -11.17 meV
Isotropic-cone T exponent: 1.9948
Density-weighting change, 300 K: -0.201 %
Yield factor if hv = zero-field barrier: 5.158
Barrier energy quantum: 58.20 meV
Tunnelling scale s: 9.26 meV
Full/parabolic action, kT below top: 1.077
Tunnelling addition, parabola without edge reflection, 300 K: 12.84 %
Photon full width at half maximum: 20.0 meV
Barrier spread, standard deviation: 30.0 meV
Linewidth addition, 300 K: 3.28 %
Spread addition, 300 K: 40.93 %
Total smearing factor, no edge reflection, 300 K: 1.5705
Smeared exponent, no edge reflection, 300-400 K: 1.398
Barrier temperature slope: -0.10 meV/K
Barrier-shift factor at 400 K: 1.2713
Fixed-photon exponent, 300-400 K: 2.834
Phonon energy: 50.0 meV
Mean free path, 300 K: 3.00 nm
Mean free path, 400 K: 2.49 nm
Collection factor, 300 K: 0.3679
Collection factor, 400 K: 0.2996
Exponent with scattering only: 1.287
Dark/available supply, 400 K: 2.20e-31
tests ok
```
